# Casimir's hyperfine formula from rank-1 and rank-2 scalar products: test program

```python
# Result under test: first-order hyperfine energies of a level J, nuclear spin I,
#   W_F = A K/2 + B [3K(K+1)/4 - I(I+1)J(J+1)] / [2I(2I-1)J(2J-1)],
#   K = F(F+1) - I(I+1) - J(J+1),  F = total angular momentum.
# A: magnetic dipole constant; B: electric quadrupole constant (I, J >= 1).
# Independent roads: spherical tensors built from 3j symbols, and the microscopic
# interaction of one p electron with a nucleus, diagonalized in a product basis.
import numpy as np
from functools import lru_cache
from sympy import Rational
from sympy.physics.wigner import wigner_3j
from scipy import constants as const


def casimir(F, I, J, A, B):
    K = F * (F + 1) - I * (I + 1) - J * (J + 1)
    quad = 0.75 * K * (K + 1) - I * (I + 1) * J * (J + 1)
    return A * K / 2 + B * quad / (2 * I * (2 * I - 1) * J * (2 * J - 1))


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2 + 0j,
            (raising - raising.T) / 2j, np.diag(m) + 0j]


def rank2(v):
    """Symmetric traceless Cartesian tensor made from a vector operator."""
    square = sum(a @ a for a in v)
    return [[(v[i] @ v[k] + v[k] @ v[i]) / 2 - (i == k) * square / 3
             for k in range(3)] for i in range(3)]


@lru_cache(maxsize=None)
def spherical_tensor(twice_j, k):
    """Rank-k tensor from 3j symbols; stretched element of q = 0 set to 1."""
    j = Rational(twice_j, 2)
    n = twice_j + 1
    comps = {}
    for q in range(-k, k + 1):
        mat = np.zeros((n, n))
        for row in range(n):
            col = row + q          # m(row) = m(col) + q, m = j - index
            if 0 <= col < n:
                mat[row, col] = (-1) ** row * float(
                    wigner_3j(j, k, j, -(j - row), q, j - col))
        comps[q] = mat
    scale = comps[0][0, 0]
    return {q: mat / scale for q, mat in comps.items()}


def scalar_product(twice_i, twice_j, k):
    t, u = spherical_tensor(twice_i, k), spherical_tensor(twice_j, k)
    return sum((-1) ** q * np.kron(t[q], u[-q]) for q in range(-k, k + 1))


def coupled_blocks(spins_a, spins_b):
    """Orthonormal bases of the eigenspaces of F^2, keyed by F."""
    na, nb = len(spins_a[0]), len(spins_b[0])
    total = [np.kron(a, np.eye(nb)) + np.kron(np.eye(na), b)
             for a, b in zip(spins_a, spins_b)]
    values, vectors = np.linalg.eigh(sum(f @ f for f in total))
    labels = np.round(2 * (np.sqrt(np.abs(values) + 0.25) - 0.5)) / 2
    return {F: vectors[:, labels == F] for F in sorted(set(labels))}


# --- General formula against tensors built from 3j symbols ---
A_test, B_test = 1.3, -0.7
worst = 0.0
pairs = [(2, 2), (3, 3), (5, 3), (4, 3), (7, 4)]
for ti, tj in pairs:
    I, J = ti / 2, tj / 2
    si, sj = spin_matrices(I), spin_matrices(J)
    H = (A_test * I * J * scalar_product(ti, tj, 1)
         + B_test / 4 * scalar_product(ti, tj, 2))
    trace = 0.0
    for F, basis in coupled_blocks(si, sj).items():
        W = casimir(F, I, J, A_test, B_test)
        worst = max(worst, np.abs(H @ basis - W * basis).max())
        trace += (2 * F + 1) * W
    assert abs(trace) < 1e-10
    assert abs(casimir(I + J, I, J, A_test, B_test)
               - A_test * I * J - B_test / 4) < 1e-12
    # Cartesian contraction, its reduction to I.J, and its spherical form
    ri, rj = rank2(si), rank2(sj)
    contraction = sum(np.kron(ri[a][b], rj[a][b])
                      for a in range(3) for b in range(3))
    dot = sum(np.kron(a, b) for a, b in zip(si, sj))
    reduced = (dot @ dot + dot / 2
               - I * (I + 1) * J * (J + 1) / 3 * np.eye(len(dot)))
    assert np.allclose(contraction, reduced, atol=1e-10)
    assert abs(rj[2][2][0, 0] - J * (2 * J - 1) / 3) < 1e-12
    stretched = ri[2][2][0, 0] * rj[2][2][0, 0]
    assert np.allclose(contraction,
                       1.5 * stretched * scalar_product(ti, tj, 2), atol=1e-10)
assert worst < 1e-10
assert np.allclose(rank2(spin_matrices(0.5)), 0)

# --- Electrostatic quadrupole energy against explicit Coulomb sums ---
source = np.array([0.3, -0.2, 0.8])           # position of a charge -1
half = 0.01 * np.array([[0.3, 0.2, 0.9], [-0.5, 0.4, 0.1]])
points = np.vstack([half, -half])
charges = np.array([1.0, 0.5, 1.0, 0.5])
dist = np.linalg.norm(source)
coulomb = -np.sum(charges / np.linalg.norm(points - source, axis=1))
beyond_monopole = coulomb + charges.sum() / dist
Q_cart = sum(c * (3 * np.outer(p, p) - p @ p * np.eye(3))
             for c, p in zip(charges, points))
V_cart = -(3 * np.outer(source, source) - dist**2 * np.eye(3)) / dist**5
assert abs(np.sum(Q_cart * V_cart) / 6 / beyond_monopole - 1) < 1e-3

# --- Field of a point dipole against the curl of its vector potential ---
moment = np.array([0.4, -0.7, 0.5])


def vector_potential(x):
    d = x - source
    return np.cross(moment, d) / np.linalg.norm(d) ** 3


step = 1e-4
grad = np.array([(vector_potential(step * e) - vector_potential(-step * e))
                 / (2 * step) for e in np.eye(3)])
curl = np.array([grad[1, 2] - grad[2, 1], grad[2, 0] - grad[0, 2],
                 grad[0, 1] - grad[1, 0]])
unit = source / dist
assert np.allclose(curl, (3 * unit * (unit @ moment) - moment) / dist**3,
                   atol=1e-5)

# --- One p electron: angular integrals by quadrature, basis p_x, p_y, p_z ---
nodes, weights = np.polynomial.legendre.leggauss(8)
phis = 2 * np.pi * np.arange(12) / 12
ct, ph = np.meshgrid(nodes, phis, indexing="ij")
st = np.sqrt(1 - ct**2)
n_dir = np.array([st * np.cos(ph), st * np.sin(ph), ct]).reshape(3, -1)
w = np.repeat(weights, 12) * 2 * np.pi / 12
nn = 3 / (4 * np.pi) * np.einsum("p,ap,ip,jp,bp->ijab", w, n_dir, n_dir,
                                 n_dir, n_dir, optimize=True)
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[b, a, c] = 1, -1
half_spin = spin_matrices(0.5)
L = [np.kron(-1j * eps[k], np.eye(2)) for k in range(3)]
S = [np.kron(np.eye(3), s) for s in half_spin]
Jop = [a + b for a, b in zip(L, S)]
N = [L[i] - S[i] + 3 * sum(np.kron(nn[i, j], half_spin[j]) for j in range(3))
     for i in range(3)]
G = [[np.kron(3 * nn[i, j] - (i == j) * np.eye(3), np.eye(2))
      for j in range(3)] for i in range(3)]
P = (sum(j @ j for j in Jop) - 0.75 * np.eye(6)) / 3     # projector on J = 3/2
top = np.kron(np.array([1, 1j, 0]) / np.sqrt(2), np.array([1, 0]))
assert np.allclose(Jop[2] @ top, 1.5 * top) and np.allclose(P @ top, top)
N_factor = (top.conj() @ N[2] @ top).real / 1.5
G_stretched = (top.conj() @ G[2][2] @ top).real
assert abs(N_factor - 8 / 15) < 1e-12 and abs(G_stretched + 0.4) < 1e-12
NJ = sum(a @ b for a, b in zip(N, Jop))
assert np.allclose(P @ NJ @ P, 2 * P)
J2 = rank2(Jop)
for i in range(3):
    assert np.allclose(P @ N[i] @ P, 8 / 15 * P @ Jop[i] @ P)
    for j in range(3):
        assert np.allclose(P @ G[i][j] @ P, -0.4 * P @ J2[i][j] @ P)

# --- Worked example: model atom, P3/2 level ---
I = J = 1.5
mu_nm, Q_barn, r3 = 2.0, 0.2, 1.0
a0 = const.physical_constants["Bohr radius"][0]
muB = const.physical_constants["Bohr magneton"][0]
muN = const.physical_constants["nuclear magneton"][0]
to_MHz = 1 / (const.h * 1e6)
dip = (const.mu_0 / (4 * np.pi) * 2 * muB * mu_nm * muN / I
       * r3 / a0**3 * to_MHz)
quad = (const.e**2 * Q_barn * 1e-28 / (4 * np.pi * const.epsilon_0)
        * r3 / a0**3 * to_MHz)
A, B = dip * 8 / 15, quad * 2 / 5

nuc = spin_matrices(I)
nuc2 = rank2(nuc)
H_hfs = dip * sum(np.kron(N[i], nuc[i]) for i in range(3))
H_hfs = H_hfs - quad / 6 * 3 / (I * (2 * I - 1)) * sum(
    np.kron(G[i][j], nuc2[i][j]) for i in range(3) for j in range(3))
vals, vecs = np.linalg.eigh(P)
level = np.kron(vecs[:, vals > 0.5], np.eye(4))
first_order = np.linalg.eigvalsh(level.conj().T @ H_hfs @ level)
Fs = [0, 1, 2, 3]
formula = np.array([casimir(F, I, J, A, B) for F in Fs])
assert np.all(np.diff(formula) > 0)
expected = np.repeat(formula, [2 * F + 1 for F in Fs])
assert np.allclose(first_order, expected, atol=1e-8)
starts = [0, 1, 4, 9]
direct = first_order[starts]

# Intervals, and the constants recovered from the diagonalized levels
d10, d21, d32 = np.diff(direct)
for F, d in zip([1, 2, 3], [d10, d21, d32]):
    X = I * (I + 1) + J * (J + 1)
    rule = A * F + 3 * B * F * (F**2 - X + 0.5) / (
        2 * I * (2 * I - 1) * J * (2 * J - 1))
    assert abs(d - rule) < 1e-8
A_back, B_back = d21 - d10, d21 - 2 * d10
assert abs(A_back - A) < 1e-8 and abs(B_back - B) < 1e-8
assert abs(d32 - (4 * d21 - 5 * d10)) < 1e-7

# A rank-3 term of stretched energy 1 MHz must break the interval relation
H3 = scalar_product(3, 3, 3)
oct_levels = []
for F, basis in coupled_blocks(nuc, nuc).items():
    block = basis.conj().T @ H3 @ basis
    assert np.allclose(block, block[0, 0] * np.eye(len(block)), atol=1e-10)
    oct_levels.append(block[0, 0].real)
o10, o21, o32 = np.diff(oct_levels)
oct_break = o32 - 4 * o21 + 5 * o10
assert abs(oct_break) > 1


# Neglected mixing with P1/2, which lies below P3/2 by the given splitting
def mixing_shifts(splitting):
    LS = sum(a @ b for a, b in zip(L, S))
    H_fs = 2 / 3 * splitting * (LS - 0.5 * np.eye(6))
    energies = np.linalg.eigvalsh(np.kron(H_fs, np.eye(4)) + H_hfs)[8:]
    return energies[starts] - direct


fine = 1e6
shift, shift_wide = mixing_shifts(fine), mixing_shifts(2 * fine)
assert abs(shift[0]) < 1e-6 and abs(shift[3]) < 1e-6
assert shift.max() > 1e-5 and shift.min() > -1e-6
assert np.allclose(shift, 2 * shift_wide, atol=0.01 * shift.max())

print("General test, (I,J) pairs:",
      ", ".join(f"({a/2:g},{b/2:g})" for a, b in pairs))
print(f"Largest deviation in general test (A=1.3, B=-0.7): {worst:.1e}")
print(f"Input I = {I}, J = {J}")
print(f"Input nuclear moment = {mu_nm} nuclear magnetons")
print(f"Input Q = {Q_barn} barn")
print(f"Input <r^-3> = {r3} a0^-3")
print(f"Projection factor of N on J = {N_factor:.6f}")
print(f"Stretched <3cos^2(theta)-1> = {G_stretched:.6f}")
print(f"Dipole prefactor = {dip:.4f} MHz")
print(f"Quadrupole prefactor = {quad:.4f} MHz")
print(f"A/h = {A:.4f} MHz")
print(f"B/h = {B:.4f} MHz")
for F in Fs:
    K = F * (F + 1) - I * (I + 1) - J * (J + 1)
    print(f"F={F}: K = {K:.1f}, coefficient of A = {casimir(F, I, J, 1, 0):.4f}"
          f", of B = {casimir(F, I, J, 0, 1):.4f}")
    print(f"F={F}: dipole {casimir(F, I, J, A, 0):.4f} MHz, quadrupole "
          f"{casimir(F, I, J, 0, B):.4f} MHz")
    print(f"F={F}: formula {formula[F]:.4f} MHz, diagonalized "
          f"{direct[F]:.4f} MHz")
for F, d in zip([1, 2, 3], [d10, d21, d32]):
    print(f"Interval {F}-{F-1} = {d:.4f} MHz, divided by F = {d/F:.4f} MHz")
print(f"Recovered A/h = {A_back:.4f} MHz, B/h = {B_back:.4f} MHz")
print(f"Predicted interval 3-2 from other two = {4*d21-5*d10:.4f} MHz")
print(f"Violation by rank-3 term of 1 MHz = {oct_break:.4f} MHz")
print(f"Fine-structure splitting chosen = {fine:.0f} MHz")
for F in Fs:
    print(f"F={F}: shift by P1/2 mixing = {abs(shift[F]):.6f} MHz (magnitude)")
print(f"Largest shift at doubled splitting = {shift_wide.max():.6f} MHz")
print("done: every assertion held")
```

It prints:

```
General test, (I,J) pairs: (1,1), (1.5,1.5), (2.5,1.5), (2,1.5), (3.5,2)
Largest deviation in general test (A=1.3, B=-0.7): 1.0e-14
Input I = 1.5, J = 1.5
Input nuclear moment = 2.0 nuclear magnetons
Input Q = 0.2 barn
Input <r^-3> = 1.0 a0^-3
Projection factor of N on J = 0.533333
Stretched <3cos^2(theta)-1> = -0.400000
Dipole prefactor = 127.2142 MHz
Quadrupole prefactor = 46.9930 MHz
A/h = 67.8476 MHz
B/h = 18.7972 MHz
F=0: K = -7.5, coefficient of A = -3.7500, of B = 1.2500
F=0: dipole -254.4284 MHz, quadrupole 23.4965 MHz
F=0: formula -230.9320 MHz, diagonalized -230.9320 MHz
F=1: K = -5.5, coefficient of A = -2.7500, of B = 0.2500
F=1: dipole -186.5808 MHz, quadrupole 4.6993 MHz
F=1: formula -181.8816 MHz, diagonalized -181.8816 MHz
F=2: K = -1.5, coefficient of A = -0.7500, of B = -0.7500
F=2: dipole -50.8857 MHz, quadrupole -14.0979 MHz
F=2: formula -64.9836 MHz, diagonalized -64.9836 MHz
F=3: K = 4.5, coefficient of A = 2.2500, of B = 0.2500
F=3: dipole 152.6571 MHz, quadrupole 4.6993 MHz
F=3: formula 157.3564 MHz, diagonalized 157.3564 MHz
Interval 1-0 = 49.0504 MHz, divided by F = 49.0504 MHz
Interval 2-1 = 116.8980 MHz, divided by F = 58.4490 MHz
Interval 3-2 = 222.3399 MHz, divided by F = 74.1133 MHz
Recovered A/h = 67.8476 MHz, B/h = 18.7972 MHz
Predicted interval 3-2 from other two = 222.3399 MHz
Violation by rank-3 term of 1 MHz = 400.0000 MHz
Fine-structure splitting chosen = 1000000 MHz
F=0: shift by P1/2 mixing = 0.000000 MHz (magnitude)
F=1: shift by P1/2 mixing = 0.000696 MHz (magnitude)
F=2: shift by P1/2 mixing = 0.005332 MHz (magnitude)
F=3: shift by P1/2 mixing = 0.000000 MHz (magnitude)
Largest shift at doubled splitting = 0.002665 MHz
done: every assertion held
```
